Logarithmic silicon pit beneath an expanding oxide void: a two-zone model

A circular void opens in a silicon dioxide film on silicon and grows by the reaction

SiO₂ + Si → 2 SiO(gas).

Each SiO₂ unit removed at the perimeter therefore costs one silicon atom. How deep a pit does the growing void leave?

Premises and conventions

• The oxide has uniform thickness h and a vertical edge. The void stays circular, and all the SiO leaves.
• The silicon atoms consumed at the perimeter are supplied uniformly from the floor that is open at that moment. No other process moves or removes silicon.
• n_ox is the number of SiO₂ units per volume of oxide, n_Si the number of atoms per volume of silicon, and β = n_ox/n_Si.
• Depth z is the number of silicon atoms lost per floor area, divided by n_Si. It is an average count and need not equal a whole number of atomic layers.
• Growth starts from an open core of radius r₀, whose depth is set to zero at the start, and ends at radius R.

The numerical case is a model system: h = 0.8 nm and a final void diameter of 1000 nm, so R = 500 nm. The density ratio β = 0.45 and the core radius r₀ = 50 nm are assumed.

Step 1. Two zones

Divide the final floor into two zones:

core: area A₀ = πr₀², open from the start
ring: area A₁ = π(R² − r₀²), covered by oxide at the start

Let A be the open area at some moment. Growth by dA removes h n_ox dA units of SiO₂ and takes the same number of silicon atoms from the area A:

n_Si A dz = h n_ox dA, so dz = hβ dA/A.

Stop and predict: the open area doubles, and then doubles again. Does the core sink more during the first doubling or during the second?

Answer: it sinks equally in both. The second doubling consumes twice as much silicon, but spreads the loss over twice the floor. Integrating dA/A over one doubling gives hβ ln 2 = 0.250 nm.

Step 2. Depth of the core

Integrate from A₀ to the final area A₀ + A₁ = πR²:

D = hβ ln[(A₀ + A₁)/A₀] = 2hβ ln(R/r₀).

The factor 2 appears because area grows as the square of the radius. For the model values, D = 1.658 nm.

Step 3. Mean depth of the ring

Stop and predict: what fixes the ring's mean depth M, now that D is known?

Answer: conservation of silicon. The oxide removed from the ring has volume hA₁, so the silicon lost has volume hβA₁. The core supplied A₀D of it, and the ring supplied the rest:

A₁M = hβA₁ − A₀D
M = hβ[1 − (A₀/A₁) ln((A₀ + A₁)/A₀)].

For the model values, M = 0.3433 nm. This completes the two-zone solution.

Step 4. From two zones to the full profile

Choose a point at radius r, with r₀ < r < R.

Stop and predict: when does this point begin to sink, and which earlier formula gives its final depth?

Answer: it begins when the void edge reaches r. From then on it sinks at the same rate as every other open point, just as a core of radius r would. With ρ as the moving void radius, dA/A = 2 dρ/ρ, and

z(r) = 2hβ ∫ dρ/ρ from r to R = 2hβ ln(R/r), for r₀ ≤ r ≤ R.

Inside the core, the depth is the constant D = z(r₀).

Step 5. Compare the model with the general profile

Average z(r) over the ring with area weight 2πr dr. The required integral is

∫ r ln(R/r) dr from r₀ to R = (R² − r₀²)/4 − (r₀²/2) ln(R/r₀).

Multiplying it by 4hβ/(R² − r₀²) gives M again, term by term. The numbers, with the profile average integrated numerically, are:

ring mean from the two-zone balance: 0.3433 nm
ring mean from the logarithmic profile: 0.3433 nm

Step 6. Let the core vanish

Stop and predict: D grows without bound as r₀ → 0. Does the mean depth of the whole pit do the same?

Answer: no. The core's lost volume, A₀D = 2πhβ r₀² ln(R/r₀), tends to zero. Dividing the total lost volume hβA₁ by the floor area πR² gives

mean depth = hβ(1 − r₀²/R²) → hβ = h n_ox/n_Si.

With the assumed core the mean is 0.3564 nm; for a vanishing core it is 0.3600 nm.

Last check

At what radius does the local depth equal the vanishing-core mean hβ? Try it before reading on.

Set 2hβ ln(R/r) = hβ. Then ln(R/r) = 1/2 and r = R e^(−1/2), which is 303 nm here. Between the core and this radius the pit is deeper than hβ; from this radius to the void edge it is shallower, reaching zero at r = R.